Does the Weibull slope count the defects in a breakdown path?

**Question**

Suppose I stress many identical capacitors with a 3 nm SiO₂ film until they break down. On a Weibull plot, ln(−ln(1−F)) against ln t, where F is the failed fraction, the points lie on a straight line of slope 3. In the percolation picture a breakdown path is a column of defective cells. With cells 1 nm high, three defects fit across the film, so I read the slope as the number of defects in the path.

A colleague objects that a single critical defect would give the same line if such defects appeared as the cube of time. Is that right? If so, would more devices, larger capacitors or the second breakdown of each device settle the matter?

**Answer**

Your colleague is right. The slope gives the product of two numbers: the cells in the path and the exponent with which defects accumulate. To get the first you need a further measurement, such as an independent value of the second.

**The model**

Divide the film into N independent columns of n cells each. Under constant stress, let defects arrive at random and independently, with the same mean number per cell everywhere:

m(t) = (t/τ)^α

Here τ is the time at which a cell holds one defect on average, and α is the growth exponent. The number of defects in a cell is Poisson distributed, so a cell is still empty with probability e^(−m) and occupied with probability

λ = 1 − e^(−m).

A column conducts when all its n cells are occupied, which has probability λⁿ. The device survives as long as no column conducts:

1 − F = (1 − λⁿ)^N = e^(−H),  H = −N ln(1 − λⁿ).

The vertical coordinate of the Weibull plot is therefore ln H. If breakdown comes while defects are still rare, m ≪ 1, then λ ≈ m and −ln(1 − λⁿ) ≈ mⁿ, so

ln H ≈ ln N + nα ln(t/τ).

This is a straight line of slope β = nα. It crosses H = 1, where 63.2% have failed, at the characteristic life

η = τ N^(−1/β).

The plot supplies β and η, and neither contains n apart from α. Your reading is n = 3, α = 1; your colleague's is n = 1, α = 3. Both give β = 3 and, for equal N and τ, the same η.

**How close are the two laws?**

There is a version in which they coincide. Suppose the occupation probability itself, not the mean number of defects, is a pure power of time up to τ. A linear cell then has a filling time spread uniformly between 0 and τ. Three such cells are all filled by time t with probability (t/τ)³, which is also the probability for one cell with cubic growth. Each column has the same failure law in both readings, and so has the whole device.

With Poisson arrivals there is a small difference. Write x = t/τ. For one cubic cell, 1 − λ = e^(−x³), so

H₁ = N x³

without approximation. For three linear cells, λ = x − x²/2 + …, and cubing gives

λ³ = x³(1 − 3x/2 + …),  H₃ = N x³(1 − 3x/2 + …).

The logarithm in H adds only a term of relative size x³. To find the times of equal failed fraction, set H₃(x₃) = H₁(x₁):

x₃ = x₁(1 − 3x/2)^(−1/3) ≈ x₁(1 + x/2).

The three-cell device lives longer by the fraction x/2. Its local slope is

d ln H₃/d ln x ≈ 3 − 3x/2.

At the characteristic life x is close to ε = N^(−1/3), so the difference shrinks as the area grows.

Take a capacitor of 100 µm² and cells of 1 nm × 1 nm cross-section. Then N = 10⁸ and ε = 2.15 × 10⁻³. With the round value τ = 5 × 10⁵ s, the one-cell life is

η = 5 × 10⁵ s × 2.154 × 10⁻³ ≈ 1077 s,

and the three-cell life is 1078 s, longer by 0.11%. At a failed fraction of 10⁻⁴ both give 50.0 s, and the difference is 0.005%. The local slopes at η are 2.997 and 3.000. Extrapolating to small failed fractions, at the same stress and for the same film, therefore does not require knowing n.

The likeness depends on N being large. For a single column, N = 1, the late survival of three linear cells is

1 − (1 − e^(−x))³ ≈ 3e^(−x),

whereas one cubic cell gives e^(−x³). The three-cell plot then bends towards slope 1, because H₃ ≈ x − ln 3. In a large device the weakest column fails long before this part of the law is reached.

**Would more devices help?**

In principle, yes. Compare the two lifetime densities, each equal to (dH/dt)e^(−H). Differentiating H₃ gives

dH₃/dx = 3N x²(1 − 2x),

while dH₁/dx = 3N x². The logarithm of the density ratio, three-cell over one-cell, is therefore

L ≈ −2x − (H₃ − H₁) = −2x + (3/2)x · N x³.

With u = N x³, so that x = εu^(1/3), this becomes

L ≈ ε[(3/2)u^(4/3) − 2u^(1/3)].

If the one-cell law holds, u = H₁ is exponentially distributed with mean 1, and the average of u^k is Γ(k+1). The average of L vanishes at order ε, because Γ(7/3) = (4/3)Γ(4/3). Its variance is

V = ε²[(9/4)Γ(11/3) − 6Γ(8/3) + 4Γ(5/3)] = 4Γ(5/3) ε² ≈ 3.61 ε².

The first two terms cancel because Γ(11/3) = (8/3)Γ(8/3).

The mean of L appears at the next order. Since the average of e^L under the one-cell law must be 1, that mean is −V/2; under the three-cell law it is +V/2. Summed over M devices, the two cases have means ∓MV/2 and a standard deviation of √(MV). Deciding by the sign of the sum, with a 5% chance of error either way, requires

MV/2 = z√(MV),  M = 4z²/V,  z = 1.645.

For the example this is about 650,000 devices, and it assumes that the time scale is known beforehand.

Normally the scale is fitted. Multiplying H by 1 + δ changes the log density by ln(1 + δ) − δu ≈ −δ(u − 1), so the part of L proportional to u − 1 can be absorbed by the fit. The variance of u − 1 is 1, and its covariance with L is

ε[(3/2)Γ(10/3) − 2Γ(7/3)] = (3/2)Γ(7/3) ε ≈ 1.79 ε,

where Γ(10/3) = (7/3)Γ(7/3) was used. The usable variance falls to (3.61 − 3.19)ε² = 0.42ε², and the number of devices rises to about 5.6 million. Both counts take the growth exponents to be exactly 1 and 3. If the exponent is fitted as well, the fit absorbs part of the remaining difference, and still more devices are needed.

These counts treat the sum as Gaussian. In a simulated trial with 10,000 columns and known scale, the same criterion asked for 1628 devices, with V integrated numerically from the full laws; the leading term 3.61 ε² alone would give about 1390. The one-cell law was then misjudged in 3.1% of 2000 repetitions instead of the intended 5%. So at this area, where ε is 0.046, the estimate is somewhat cautious for that law.

For comparison, slopes fitted to 60 simulated groups of 50 devices scattered by 0.39; over many more groups the scatter settles near 0.35. A slope difference of 0.003 is invisible beside that.

**Would area or the second breakdown help?**

A larger area does not help, because η ∝ N^(−1/3) in both readings. For a hundredfold area the lives fall by factors of 4.65 and 4.64. Smaller capacitors would help in principle: ε grows as N falls, and the number of devices needed scales roughly as 1/ε² = N^(2/3). Even so, 10,000 columns, an area of only 0.01 µm², still call for more than a thousand devices with the scale known.

The second breakdown is no shortcut either, provided the first leaves the stress on the other columns unchanged. A device is a set of N independent columns, and the two readings give nearly the same failure law for each column in the relevant range of times. They therefore give nearly the same first, second and later failure times. Recording the second time does add information. With k breakdowns recorded per device and the scale known, the variance becomes V = (12/5)[Γ(k + 5/3)/Γ(k)] ε². This is 3.61 ε² for k = 1 and 9.63 ε² for k = 2, so the example would still need about 240,000 devices. For any fixed k the number of devices grows as 1/ε². Only a long sequence changes the picture: V rises as k^(5/3), and a hundred breakdowns per device would bring the count to a few hundred, if the stress on the remaining columns really stayed unchanged throughout.

**What does tell them apart?**

*The growth law.* Measure how the density of the relevant defects rises with stress time, at the same voltage and temperature. If it rises as t^α, then n = β/α. The measured signal must come from the defects that form the path, and it must be proportional to their number. In the one-cell reading an unbroken device holds no critical defect, so there is nothing to measure before breakdown. This test can therefore support the three-cell reading, but it cannot show the cubic law directly.

*The number of defects at breakdown.* In the three-cell reading Nλ³ ≈ u at breakdown, so λ ≈ εu^(1/3). Averaging over the 3N cells gives

3N · ε · Γ(4/3) = 3N^(2/3) Γ(4/3) ≈ 5.8 × 10⁵

occupied cells. In the one-cell reading the first critical defect breaks the device, so the count is one. At the characteristic life the densities are about 6.5 × 10¹¹ cm⁻² and 10⁶ cm⁻². Lifetimes that differ by a tenth of a percent hide defect densities that differ by almost six orders of magnitude.

*The thickness.* Add one cell to every column and keep α. In the three-cell reading n becomes 4, and the slope at the characteristic life is 3.98. If the single cubic cell becomes two, the slope is 6. If breakdown is governed by one critical layer whatever the film thickness, it stays at 3. A series of thicknesses thus tests the combination of path length and growth law, provided the growth exponent does not itself change with thickness.

**A simulation cell by cell**

I drew defect arrival times for 3000 devices of 10,000 columns in each reading. The three-cell devices had on average 1246 occupied cells at breakdown; the formula gives 1243. The fitted slopes were 2.90 for three cells and 3.11 for one.

That gap is wider than the laws predict. At this area ε = 0.046, so the three-cell slope should be near 3 − 1.5 × 0.046 = 2.93, and the one-cell slope should be 3. For a large sample of M devices, the standard error of a maximum-likelihood Weibull slope β is about 0.78β/√M, here 0.043. The one-cell result is thus about 2.5 standard errors high. Chance produces a deviation at least this large, in either direction, about once in eighty trials. It is sampling scatter, because the earliest of N independent cubic arrival times follows H₁ = N x³, with slope 3, exactly. The simulated times also pass a Kolmogorov–Smirnov test against that law, but with 3000 devices this test is too blunt to detect a slope error of 0.1.

**What if the path can step sideways?**

Let a path move down from a cell to any of the nine nearest cells in the next layer. Each top cell then starts 9 × 9 = 81 paths. Simply adding their probabilities counts overlapping paths too often, so the leading correction subtracts pairs that share two cells.

- For pairs sharing the top and middle cells, there are 9 choices of the shared pair and 36 pairs of bottom cells: 324 per column.
- Pairs sharing the middle and bottom cells give another 324.
- Pairs sharing both end cells give 140. If k middle cells join a given pair of ends, there are k(k − 1)/2 such pairs. Summed over all ends, k gives 81 and k² gives 361.

The total is 788, and for occupation probability λ

H ≈ 81Nλ³(1 − cλ),  c = 788/81 ≈ 9.73.

In the example the correction in brackets is 0.48% at the characteristic life, so the slope hardly moves. The life does: at fixed τ it is multiplied by 81^(−1/3) = 0.23. The one-cell reading has no such factor, but a different τ absorbs it, so lifetimes alone still do not separate the readings. The defect density at breakdown in the three-cell reading falls by the same factor, to roughly 1.5 × 10¹¹ cm⁻², still far above the one-cell value.

**How does this compare with a real oxide?**

A 3 nm film at 10 MV/cm carries 3.0 V. The life near 1000 s follows from the chosen τ and is not a prediction: a good film of this thickness and area would normally last far longer at 3.0 V, and tests to breakdown use higher voltages. The ratio of the two lives depends only on N, so the comparison does not rest on this choice. Measured slopes for SiO₂ films of 2 to 3 nm are, roughly, between 1 and 2, so a slope of 3 is high. Defect growth in SiO₂ is usually roughly linear or slower; the cubic law illustrates the ambiguity and is not a proposed mechanism. With three cells and α = 1/2, the model would give a slope near 1.5, and reading that as "one or two defects" would again be wrong.

Real films are also not uniform, and this matters far more than the difference between the two readings:

- **Thin spots.** Suppose a fraction p of the columns in the three-cell film has only two cells, with the same τ. They contribute as much to H as all the others when px² = (1 − p)x³, or p = x/(1 + x). At the original characteristic life this is 0.215%, and the local slope there drops to 2.50. Equal τ is an idealisation. With 3.0 V across the oxide, a two-cell column carries 15 MV/cm instead of 10. If the rough field acceleration of the next item held that far, its τ would be shorter by a factor e^15 ≈ 3 × 10⁶, and a single such column would break the device long before the others. A spot thinner by a whole cell would then cause an early failure, not a modest change of slope.
- **Thickness spread between devices.** At fixed gate voltage, a 1% spread in thickness is a 1% spread in field. If the life is taken to depend on the field alone, with a rough acceleration of 3 cm/MV, its logarithm spreads by 3 × 10 × 0.01 = 0.30. A Weibull law of slope 3 has a log-life variance of π²/54 = 0.183; adding 0.09 gives 0.273. A Weibull law with that variance would have slope π/√(6 × 0.273) ≈ 2.46. The mixed distribution is not strictly Weibull, however: its plot is curved, with a slope near 3 at small failed fractions and below 2 at the largest ones. A fitted slope therefore depends on the range of the data and the method of fitting.
- **Temperature.** With a rough activation energy of 0.6 eV at 398 K, an error of +1 K shortens the life by 4.3%, about forty times the 0.11% difference between the readings. If it is common to all devices, it shifts the line without changing its slope.

Defect clustering and paths that detour within a layer are left out, and I have not estimated their size. The printed values behind these figures are in the numerical output below.

So a slope of 3 is compatible with your three-defect path, but it becomes evidence for that path only when combined with a further measurement, such as a growth exponent close to 1, and a film uniform enough for the slope to be intrinsic.

Computed results

```
oxide thickness 3.0 nm, cell edge 1.0 nm
area 100 um2, columns N = 1.000e+08
tau 5.000e+05 s, eps = N^(-1/3) = 2.1544e-03
field 10.0 MV/cm, gate oxide voltage 3.0 V
failed fraction | three-cell life (s) | one-cell life (s) | difference (%)
0.0001 | 50.003 | 50.001 | 0.0050
0.0100 | 232.522 | 232.468 | 0.0233
0.5000 | 954.244 | 953.334 | 0.0955
0.6321 | 1078.379 | 1077.217 | 0.1079
0.9900 | 1795.415 | 1792.195 | 0.1796
local slope at 63.2%: three-cell 2.9968, one-cell 3.0000
life ratio for 100x area: 4.646 and 4.642
slope with one more cell: 3.980 (linear), 6.000 (cubic)
devices to separate, scale known: 6.505e+05
devices to separate, scale fitted: 5.571e+06
small-area check: 1628 devices, wrong verdicts 3.1 %
simulation: 10000 columns, 3000 devices per model
simulated fitted slopes: three-cell 2.900, one-cell 3.107
scatter of slope fitted to 50 devices: 0.39
simulated three-cell defects at breakdown: 1246
formula for the same number: 1243
device three-cell defects at breakdown: 5.772e+05 (one-cell: 1)
occupied cells at 63.2% life: 2.154e-03 and 1.000e-08 per cell
areal density, three-cell: 6.463e+11 cm^-2
areal density, one-cell: 1.000e+06 cm^-2
downward paths per top cell 81, pair coefficient c = 9.728
neighbour paths: life factor 0.231, hazard correction 0.48 %
neighbour-path simulation, mean hazard (expected 1): 1.004
two-cell columns matching the rest: 0.215 %, slope 2.497
rough field acceleration 3.0 cm/MV, thickness spread 1.0 %
resulting log-life spread 0.30, apparent slope 2.46
rough activation 0.6 eV at 398 K: 1 K shortens life by 4.3 %
```
